Berry curvature as a closed two-form that is not exact

Conventions. The Hamiltonian H = D·σ acts on two-component vectors in a fixed basis, and σ = (σ₁, σ₂, σ₃) are the Pauli matrices. The real vector D = (D₁, D₂, D₃) depends smoothly on parameters such as a wave vector k = (k_x, k_y); the capital letter keeps d free for the exterior derivative. The levels are ±E with E = |D|. We require E > 0 and write

n = D/E = (sin θ cos φ, sin θ sin φ, cos θ).

For a normalized eigenvector u, the Berry connection is the one-form A = i⟨u|du⟩, and ∮A is the Berry phase of a loop. The Berry curvature is the two-form F = dA, written F = Ω dk_x∧dk_y in the k plane. F is closed if dF = 0. It is exact on a region if one smooth A gives F = dA on the whole region. Spheres are oriented by the outward normal, the k plane by dk_x∧dk_y. Unless marked otherwise, A, F and Ω belong to the lower level.

Problem 1. Beside "choose an eigenvector"

Find eigenvectors of the lower level, state where each is smooth, and compute their connections.

Solution. The matrix n·σ has the rows (cos θ, e^(−iφ) sin θ) and (e^(iφ) sin θ, −cos θ). Multiplication confirms the eigenvalue −1 for both

u_N = (e^(−iφ) sin(θ/2), −cos(θ/2)),
u_S = e^(iφ) u_N = (sin(θ/2), −e^(iφ) cos(θ/2)).   (1)

The angle φ is undefined at the poles, so smoothness has to be read from Cartesian components:

u_N = (n₁ − in₂, −1 − n₃)/√(2(1 + n₃)),
u_S = (1 − n₃, −n₁ − in₂)/√(2(1 − n₃)).

Thus u_N is smooth except at the south pole n₃ = −1, and u_S except at the north pole n₃ = 1. In i⟨u|du⟩ the dθ terms cancel, leaving

A_N = ½(1 − cos θ) dφ,   A_S = −½(1 + cos θ) dφ,   A_N − A_S = dφ.   (2)

This is an instance of the gauge rule: u → e^(iγ)u sends A to A − dγ.

Problem 2. Beside "the curvature is half the solid angle"

Express Ω through n and through D, and fix its sign for each level.

Solution. Since d(dγ) = 0, the gauge drops out of F. Both connections in (2) give

F = ½ sin θ dθ∧dφ.   (3)

This is half the area form of the unit sphere, which is smooth at the poles too. Expanding dθ and dφ in dk_x and dk_y, with ∂_x = ∂/∂k_x and ∂_y = ∂/∂k_y, gives

Ω = ½ sin θ (∂_xθ ∂_yφ − ∂_yθ ∂_xφ).

The link to a triple product is the right-handed orthonormal frame (n, e_θ, e_φ), in which ∂_j n = e_θ ∂_jθ + e_φ sin θ ∂_jφ. The cross product ∂_x n × ∂_y n is therefore 2Ω n. Moreover ∂_j n = (∂_j D − n ∂_j E)/E, and parts along n drop out of a triple product with n. Hence

Ω = ½ n·(∂_x n × ∂_y n) = D·(∂_x D × ∂_y D)/(2E³).   (4)

The upper level has the eigenvector (cos(θ/2), e^(iφ) sin(θ/2)), whose connection is −A_N. The sign in front of ½ is thus plus for the lower level and minus for the upper one.

No metric entered (3). Under a change of coordinates the coefficient Ω is multiplied by the Jacobian, so ∫F is the same in all coordinates of equal orientation.

Problem 3. Beside "closed but not exact"

Take D itself as the parameter, with the origin removed. Show that F is closed and not exact on this space.

Solution. The spherical coordinates (E, θ, φ) have the scale factors 1, E and E sin θ. To turn a form into a vector field, divide each coefficient by the scale factors of its differentials. Then A_N becomes e_φ tan(θ/2)/(2E), which diverges on the negative D₃ axis, and F becomes the radial field

B = n/(2E²).

The statement dF = 0 becomes div B = 0, and indeed div B = E⁻² ∂(E²|B|)/∂E = 0. Yet the flux through a sphere about the origin is

∫F = ½ ∫₀^π sin θ dθ ∫₀^(2π) dφ = 2π.

If F were exact, Stokes' theorem would make this flux zero, because a sphere has no boundary. So F is not exact. It follows that no choice of phases gives an eigenvector smooth on the whole sphere, for that eigenvector would supply a global A.

The Poincaré lemma makes closed forms exact on star-shaped regions. Removing the origin together with one half-axis leaves such a region, and A_N and A_S are potentials on two regions of this kind.

Problem 4. Beside "Stokes' theorem gives an integer"

Let S be a smooth, compact, oriented surface without boundary on which E > 0. An example is the Brillouin zone of a periodic D(k), which is a torus. Show that the flux through S is 2π times an integer.

Solution. The two patches have to be constructed first. Choose θ₀ strictly between 0 and π such that cos θ₀ is a regular value of n₃ on S; Sard's theorem guarantees that one exists. The set θ = θ₀ is then a finite, possibly empty, collection L of smooth closed curves. It cuts S into a part with θ ≤ θ₀, where u_N is smooth, and a part with θ ≥ θ₀, where u_S is smooth. Neither part needs to be connected.

Orient L as the boundary of the first part. The second part has the same boundary with the opposite orientation, so Stokes' theorem and (2) give

∫_S F = ∮_L A_N − ∮_L A_S = ∮_L dφ = 2πC.   (5)

On L the number D₁ + iD₂ = E sin θ₀ e^(iφ) is single-valued and nonzero. Along each closed curve φ therefore changes by a multiple of 2π, and the Chern number C is an integer.

Three consequences follow. If C ≠ 0, F is not exact on S. If n avoids the south pole, A_N is smooth on all of S and C = 0. Under a smooth deformation of D that keeps E > 0, the flux varies continuously, so the integer C stays fixed.

Problem 5. Beside "a Dirac cone carries flux π"

Let q be the wave vector measured from the centre of a cone, and let

D = (τħv q_x, ħv q_y, m),

with velocity v > 0, chirality τ = ±1 and m ≠ 0. The half-gap is |m|. Find Ω and the flux Φ(q) through a disc of radius q.

Solution. Here ∂_x D × ∂_y D = (0, 0, τ(ħv)²), so (4) gives

Ω = τ(ħv)² m / (2[(ħvq)² + m²]^(3/2)).   (6)

In polar coordinates (q, χ) the Jacobian is q, and F = Ω q dq∧dχ. With E² = (ħvq)² + m² we have (ħv)² q dq = E dE. The radial integral becomes τπm ∫dE/E², taken from |m| to E, and

Φ(q) = τπ(sgn m − m/E).   (7)

As q → ∞ the flux tends to τπ sgn m, of magnitude π. Half of it lies inside the circle on which E = 2|m|, whose radius is q_half = √3 |m|/(ħv).

The angles give the same result. Since D₁ + iD₂ = τħvq e^(iτχ), we have dφ = τ dχ, and (3) integrates to

Φ(q) = τπ[cos θ(0) − cos θ(q)].   (8)

This form holds for any D₃ that depends on the radius alone. With cos θ = m/E it reproduces (7).

Problem 6. Beside "half an integer"

Reconcile the flux π with (5). Then replace D₃ by m − βq², with β ≠ 0, and find C.

Solution. The plane does not meet the premise of Problem 4. For the cone, n covers one open hemisphere, so a single connection serves on the whole plane: A_N for m > 0 and A_S for m < 0. There F is exact, and Φ(q) is the Berry phase of the boundary circle, which need not be a multiple of 2π. Adding a point at infinity does not help, because n approaches a different point of the equator in each direction.

With the new D₃, introduce p = (q_x, q_y)/q². Then

D/q² = (τħv p_x, ħv p_y, mp² − β)

is smooth and nonzero at p = 0. Hence n extends smoothly to the point at infinity, where cos θ = −sgn β, and the plane closes into a sphere. Equation (8) gives the flux τπ(sgn m + sgn β), so

C = ½ τ(sgn m + sgn β).   (9)

This is an integer, as (5) demands. Both signs of β give the same cone to first order in q, so the cone does not determine C. It does determine the jump: raising m through zero changes C by τ for either sign of β.

Problem 7. Beside "one valley of a honeycomb lattice"

Take the primitive vectors a₁ = a(1/2, √3/2) and a₂ = a(−1/2, √3/2). A honeycomb lattice with hopping −t and site energies ±m, where t > 0 and m > 0, is described by the periodic vector

W = D₁ + iD₂ = −t[1 + exp(ik·a₁) + exp(ik·a₂)],   D₃ = m.

Locate the cones, find C, and find the flux of one valley.

Solution. Three complex numbers of unit modulus sum to zero when they lie a third of a turn apart. This gives two zeros of W per zone, at k = τK with K = (4π/(3a), 0). Write

W = −t[1 + 2 cos(k_x a/2) exp(i√3 k_y a/2)].

To first order in q = k − τK this is ħv(τq_x + iq_y), with ħv = √3 ta/2. The two valleys are cones of opposite chirality. For the full lattice, (4) gives

Ω = −√3 m t²a² sin(k_x a)/(4E³),   E² = m² + |W|².   (10)

This is odd in k, and at τK it equals τ(ħv)²/(2m²), in agreement with (6). Since D₃ > 0, n avoids the south pole and C = 0.

A valley flux needs a boundary. Define the K valley as the triangle with corners at the reciprocal lattice points (0, 0) and (2π/a)(1, ±1/√3). It is centred on K and has half the area of the zone. Going counterclockwise from the origin, with s running from 0 to 2π on each edge, W takes the values

−t(2 + e^(−is)),   −t(1 + 2e^(is)),   −t(2 + e^(−is)).

On all three edges |W|² = t²(5 + 4 cos s). The derivative dφ/ds is the imaginary part of (dW/ds)/W. It equals −(1 + 2 cos s)/(5 + 4 cos s) on the first and third edges and (4 + 2 cos s)/(5 + 4 cos s) on the second. Summing the three contributions to ∮A_N gives

Φ_K = ∫₀^(2π) (1 − m/E) (1 − cos s)/(5 + 4 cos s) ds,   (11)

with E² = m² + t²(5 + 4 cos s). Without the factor 1 − m/E the integral equals π. That factor lies between 0 and 1, so 0 < Φ_K < π, and Φ_K tends to π as m/t → 0.

Problem 8. The K valley of monolayer MoS₂

Model the layer by the two spinless bands of Problem 7, with the lower one as the valence band. Use a = 3.16 Å, the compiled value for bulk 2H-MoS₂ (arXiv:1605.07067), assumed to carry over to one layer. Take an assumed hopping t = 1.2 eV and an assumed half-gap m = 0.8 eV. Find the curvature at K, the width of its peak, the Berry phase of a circle of radius 0.1 Å⁻¹ about K, and the valley flux.

Solution. The results rest on the assumed t and m and are those of the model. Its gap at K is 2m = 1.6 eV, and ħv = √3 ta/2 = 3.28 eV Å. The valence band has

Ω(K) = (ħv)²/(2m²) = 8.43 Å².

The sign is reversed in the conduction band, and it is reversed again on going to −K.

For the cone, half of the total flux π lies within q_half = 0.422 Å⁻¹, which is 0.32 of the distance |K| = 1.33 Å⁻¹ from the zone centre. By (7), the counterclockwise circle of radius 0.1 Å⁻¹ has the Berry phase 0.235 rad.

A disc with the area of the valley, 4π²/(√3 a²), has the radius 0.852 Å⁻¹, and the cone puts a flux of 0.725π inside it. The lattice formula (11) gives the smaller value Φ_K = 0.538π through the triangle. The flux π thus belongs to the unbounded cone, while the K valley of the lattice model carries 0.538π. The valley at −K carries the opposite flux, and the two add to 2πC = 0 on the closed Brillouin zone.